**Debye plateau, Rocard inertia and the rotational sum rule**

The program tests that the Rocard susceptibility $\Delta\varepsilon/(1-i\omega\tau-\omega^2I/2kT)$ gives $\int_0^\infty\sigma'd\omega=\pi N\mu^2/(3I)$, whereas the Debye integral grows linearly with its cutoff. Here $N$ is the dipole density, $\mu$ the dipole moment, $I$ the moment of inertia, $\tau$ the Debye time, $\Delta\varepsilon$ the static dipolar susceptibility and $\sigma'$ the real conductivity. It asserts agreement of the sum with numerical integration and with quantum rotor line sums at 300 K and 380 K, whose matrix elements are found by quadrature. A simulation of 60,000 Langevin rotors is asserted to agree with the full inertial hierarchy within 0.012; the largest difference printed is 0.0041. For the moist-film example, the sum is $2.51\times10^{15}$ S/(m s), and the Debye integral reaches it at 5.71 eV. Rocard's upper half-height point is at 3.64 eV, so its false absorption extends into the visible. A model with friction memory keeps the same sum but places 99.97% of it below 0.2 eV.

## Numerical verification

```python
"""
Result under test: Debye relaxation has a conductivity plateau, so its
frequency integral diverges. With rotational inertia (Rocard form)
    chi(w) = d_eps / (1 - i w tau - w^2 I/(2 kT))
the integral of Re sigma over w from 0 to infinity is pi N mu^2/(3 I).
Symbols: N dipole density, mu dipole moment, I moment of inertia,
tau Debye time, gamma_rot = friction/I = 1/tau_I, K0 = 2kT/I,
d_eps = N mu^2/(3 eps0 kT), s = -i w (time factor exp(-i w t)).
Spectra named "rate" are Re sigma/(eps0 d_eps), in 1/s.
"""
import numpy as np
from scipy.constants import (k as kB, hbar, epsilon_0 as eps0, c, e, m_e,
                             atomic_mass)
from scipy.integrate import quad, trapezoid
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import lpmv, gammaln


def log_integral(f, low, high, n=200001):
    x = np.linspace(np.log(low), np.log(high), n)
    w = np.exp(x)
    return trapezoid(f(w) * w, x)


def debye_rate(w, tau):
    return np.real(-1j * w / (1 - 1j * w * tau))


def rocard_rate(w, tau, K0):
    return np.real(-1j * w / (1 - 1j * w * tau - w**2 / K0))


def kernel_rate(w, kernel):
    """Rate when the dipole correlation has transform 1/(s + kernel(s))."""
    s = -1j * w
    q = kernel(s)
    return np.real(s * q / (s + q))


def full_rotor_kernel(s, K0, gamma_rot, depth=40):
    """Inertial Langevin linear rotor, all levels of the hierarchy."""
    tail = 0
    for j in range(depth, 0, -1):
        tail = ((j + 1) // 2) * K0 / (s + j * gamma_rot + tail)
    return tail


def rotor_correlation(times, K0, gamma_rot, levels):
    M = np.diag(-gamma_rot * np.arange(levels, dtype=float))
    for j in range(1, levels):
        r = np.sqrt(((j + 1) // 2) * K0)
        M[j - 1, j], M[j, j - 1] = r, -r
    return np.array([expm(M * t)[0, 0] for t in times])


# ---- time domain: a jump of the response makes the plateau ----
for w in (3.0, 50.0):
    direct = w * quad(lambda t: np.exp(-t), 0, np.inf,
                      weight='sin', wvar=w)[0]
    assert abs(direct - debye_rate(w, 1.0)) < 1e-6
assert abs(direct - 1.0) < 1e-3          # plateau = initial response
G, K = 5.0, 2.0
root = np.sqrt(G * G - 4 * K)
p1, p2 = (G - root) / 2, (G + root) / 2
for w in (0.7, 4.0, 20.0):
    direct = w * quad(lambda t: K * (np.exp(-p1 * t) - np.exp(-p2 * t))
                      / (p2 - p1), 0, np.inf, weight='sin', wvar=w)[0]
    assert abs(direct - rocard_rate(w, G / K, K)) < 1e-6


# ---- no plateau is not enough: response starting as sqrt(t) ----
def root_start_rate(w):
    return np.real(-1j * w * (1 - 1j * w)**(-1.5))


assert root_start_rate(1e8) < 1e-3
growth = (log_integral(root_start_rate, 1e-4, 4e6)
          / log_integral(root_start_rate, 1e-4, 1e6))
assert abs(growth - 2) < 0.01

# ---- Langevin simulation of rotors against the hierarchy ----
rng = np.random.default_rng(1)
K_sim, G_sim, dt, n_rot = 1.0, 2.0, 0.05, 60000


def tangent_noise(u):
    g = rng.standard_normal(u.shape)
    return g - u * np.sum(g * u, axis=1, keepdims=True)


def free_turn(u, v, h):
    speed = np.linalg.norm(v, axis=1, keepdims=True) + 1e-300
    co, si = np.cos(speed * h), np.sin(speed * h)
    return u * co + v / speed * si, v * co - speed * u * si


u = rng.standard_normal((n_rot, 3))
u /= np.linalg.norm(u, axis=1, keepdims=True)
v = np.sqrt(K_sim / 2) * tangent_noise(u)
u_start, simulated = u.copy(), []
keep = np.exp(-G_sim * dt)
for step in range(80):
    u, v = free_turn(u, v, dt / 2)
    v = keep * v + np.sqrt((1 - keep**2) * K_sim / 2) * tangent_noise(u)
    u, v = free_turn(u, v, dt / 2)
    if (step + 1) % 10 == 0:
        simulated.append(np.mean(np.sum(u * u_start, axis=1)))
times = dt * 10 * np.arange(1, 9)
full_corr = rotor_correlation(times, K_sim, G_sim, 40)
rocard_corr = rotor_correlation(times, K_sim, G_sim, 2)
sim_error = np.max(np.abs(np.array(simulated) - full_corr))
closure_gap = np.max(np.abs(rocard_corr - full_corr))
# statistical error of one average is about 0.0024; five of these allowed
assert sim_error < 0.012 and sim_error < closure_gap
full_sum = log_integral(lambda w: kernel_rate(
    w, lambda s: full_rotor_kernel(s, K_sim, G_sim)), 1e-6, 1e7)
assert abs(full_sum / (np.pi / 2 * K_sim) - 1) < 1e-5

# ---- worked example: moisture in a porous SiCOH film, rough values ----
T, N, mu, I, tau = 300.0, 1e27, 6e-30, 1.5e-47, 10e-12
k_host, n_opt, E_lib = 2.5, 1.4, 0.075
kT = kB * T
d_eps = N * mu**2 / (3 * eps0 * kT)
K0 = 2 * kT / I
gamma_rot = K0 * tau
tau_I = 1 / gamma_rot
scale = eps0 * d_eps
plateau = scale / tau
sum_rule = np.pi * N * mu**2 / (3 * I)
low, high = 1e-6 / tau, 1e7 * gamma_rot


def rocard(w):
    return rocard_rate(w, tau, K0)


rocard_sum = scale * log_integral(rocard, low, high)
assert abs(rocard_sum / sum_rule - 1) < 1e-5


def product_form(w):
    return np.real(-1j * w / ((1 - 1j * w * tau) * (1 - 1j * w * tau_I)))


assert abs(scale * log_integral(product_form, low, high)
           / sum_rule - 1) < 1e-5
w_plus = (gamma_rot + np.sqrt(gamma_rot**2 + 4 * K0)) / 2
w_minus = K0 / w_plus
for w in (w_plus, w_minus):
    assert abs(rocard(w) * tau - 0.5) < 1e-6
assert abs(rocard(np.sqrt(K0)) * tau - 1) < 1e-9
second = [log_integral(lambda w: w**2 * rocard(w), low, m * gamma_rot)
          for m in (1e3, 2e3)]
assert abs(second[1] / second[0] - 2) < 0.01

# Debye integral: linear growth and the point where it exceeds the sum
W_cross = brentq(lambda W: scale / tau * (W - np.arctan(W * tau) / tau)
                 - sum_rule, 1 / tau, 100 * gamma_rot)


def debye(w):
    return debye_rate(w, tau)


debye_part = scale * log_integral(debye, low, W_cross)
assert abs(debye_part / sum_rule - 1) < 1e-5
assert abs(scale * log_integral(debye, low, 2 * W_cross)
           / debye_part - 2) < 1e-3

# ---- quantum rotor: line sum from matrix elements by quadrature ----
x_gl, w_gl = np.polynomial.legendre.leggauss(80)


def theta_function(l, m):
    norm = np.sqrt((2 * l + 1) / 2
                   * np.exp(gammaln(l - m + 1) - gammaln(l + m + 1)))
    return norm * lpmv(m, l, x_gl)


J = np.arange(31)
strength = np.array([sum((1 if m == 0 else 2) * np.sum(
    w_gl * x_gl * theta_function(j, m) * theta_function(j + 1, m))**2
    for m in range(j + 1)) for j in J])


def quantum_rotor(temp):
    def energy(j):
        return hbar**2 * j * (j + 1) / (2 * I)
    boltz = np.exp(-energy(np.arange(32)) / (kB * temp))
    prob = boltz / np.sum((2 * np.arange(32) + 1) * boltz)
    freq = (energy(J + 1) - energy(J)) / hbar
    weight = (prob[:-1] - prob[1:]) * strength * mu**2 * N / hbar
    return np.pi * np.sum(weight * freq), 2 * np.sum(weight / freq) / eps0


T_hot = 380.0
q_sum, q_static = quantum_rotor(T)
q_sum_hot, _ = quantum_rotor(T_hot)
assert abs(q_sum / sum_rule - 1) < 1e-8
assert abs(q_sum_hot / sum_rule - 1) < 1e-8

# ---- neglected effects ----
w_test = np.geomspace(1e-2 / tau, 100 * gamma_rot, 4000)
full = kernel_rate(w_test, lambda s: full_rotor_kernel(s, K0, gamma_rot))
closure_error = np.max(np.abs(full / rocard(w_test) - 1))
assert closure_error < 1e-4

w_lib = E_lib * e / hbar
K1 = w_lib**2 - K0
memory_decay = K1 / gamma_rot


def memory(w):
    return kernel_rate(w, lambda s: K0 / (s + K1 / (s + memory_decay)))


memory_sum = scale * log_integral(memory, low, high)
assert abs(memory_sum / sum_rule - 1) < 1e-4
w_slow = 1e-3 / tau
assert abs(memory(w_slow) / debye(w_slow) - 1) < 1e-3
w_tail = 1e3 * w_lib
assert abs(memory(2 * w_tail) / memory(w_tail) * 16 - 1) < 1e-3
w_grid = np.geomspace(0.01 * e / hbar, 1 * e / hbar, 100001)
E_peak = hbar * w_grid[np.argmax(memory(w_grid))] / e
w_ir = 0.2 * e / hbar
share_rocard = scale * log_integral(rocard, low, w_ir) / sum_rule
share_memory = scale * log_integral(memory, low, w_ir) / sum_rule

cavity = 3 * k_host / (2 * k_host + 1)
coupling = mu**2 * N / (4 * np.pi * eps0 * k_host * kT)
field = 1e8
x_f = mu * field / kT
saturation = 3 * (1 / np.tanh(x_f) - 1 / x_f) / x_f
electron_sum = np.pi / 2 * 10 * N * e**2 / m_e

# water as an asymmetric top, dipole along the symmetry axis
bond, half_angle = 0.096e-9, np.radians(105 / 2)
m_H, m_O = 1 * atomic_mass, 16 * atomic_mass
I_a = 2 * m_H * m_O / (2 * m_H + m_O) * (bond * np.cos(half_angle))**2
I_sym = 2 * m_H * (bond * np.sin(half_angle))**2
I_c = I_a + I_sym
I_eff = 2 / (1 / I_a + 1 / I_c)
assert abs(I_eff / I - 1) < 0.1

# ---- engineering numbers ----
w_10 = 2 * np.pi * 10e9
chi_10 = d_eps / (1 - 1j * w_10 * tau - w_10**2 / K0)
tan_delta = chi_10.imag / (k_host + chi_10.real)
shift_10 = rocard(w_10) / debye(w_10) - 1
w_2 = 2 * e / hbar
to_alpha = d_eps / (n_opt * c) / 100

print(f"T = {T:.0f} K, host k = {k_host}, optical index = {n_opt}")
print(f"N = {N:.1e} m^-3, mu = {mu:.1e} C m")
print(f"I = {I:.2e} kg m^2, tau = {tau*1e12:.0f} ps")
print(f"d_eps = {d_eps:.4f}")
print(f"K0 = 2kT/I = {K0:.4e} s^-2, sqrt(K0) = {np.sqrt(K0):.4e} rad/s")
print(f"friction rate 1/tau_I = {gamma_rot:.4e} s^-1")
print(f"tau_I = {tau_I*1e15:.4f} fs, tau_I/tau = {tau_I/tau:.3e}")
print(f"Debye plateau of Re sigma = {plateau:.4f} S/m")
print(f"sum pi N mu^2/(3I) = {sum_rule:.5e} S/(m s)")
print(f"Rocard integral, numerical = {rocard_sum:.5e} S/(m s)")
print(f"quantum line sum 300 K = {q_sum:.5e} S/(m s)")
print(f"quantum line sum 380 K = {q_sum_hot:.5e} S/(m s)")
print(f"Debye integral reaches sum at {hbar*W_cross/e:.3f} eV")
print(f"Rocard upper half-height = {hbar*w_plus/e:.3f} eV")
print(f"Rocard lower half-height = {hbar*w_minus/e*1e3:.4f} meV")
print(f"rotational/electronic sum of water = {sum_rule/electron_sum:.2e}")
print(f"10 GHz: chi' = {chi_10.real:.4f}, chi'' = {chi_10.imag:.4f}")
print(f"10 GHz: loss tangent, no cavity factor = {tan_delta:.4f}")
print(f"10 GHz: Rocard/Debye - 1 of Re sigma = {shift_10:.2e}")
print("Re sigma in S/m: energy (eV), Debye, Rocard, memory")
for E in (1e-4, 1e-2, 0.075, 2.0, 20.0):
    w = E * e / hbar
    print(f"  {E:7.4f} {scale*debye(w):.4e} {scale*rocard(w):.4e}"
          f" {scale*memory(w):.4e}")
print(f"2 eV absorption, Debye = {to_alpha*debye(w_2):.4f} cm^-1")
print(f"2 eV absorption, Rocard = {to_alpha*rocard(w_2):.4f} cm^-1")
print(f"2 eV absorption, memory = {to_alpha*memory(w_2):.2e} cm^-1")
print(f"memory model: chosen libration energy = {E_lib*1e3:.0f} meV")
print(f"memory model: peak = {E_peak*1e3:.2f} meV")
print(f"memory model: 1/decay rate = {1e12/memory_decay:.3f} ps")
print(f"memory model: integral/sum = {memory_sum/sum_rule:.6f}")
print(f"share of sum below 0.2 eV, Rocard = {share_rocard:.4f}")
print(f"share of sum below 0.2 eV, memory = {share_memory:.4f}")
print(f"closure error of Rocard spectrum, example = {closure_error:.1e}")
print(f"test rotor tau_I/tau = {K_sim/G_sim**2:.2f}")
print(f"  largest closure gap in correlation = {closure_gap:.4f}")
print(f"  largest simulation error = {sim_error:.4f}")
print(f"sqrt(t) start: integral growth for 4x cutoff = {growth:.3f}")
print(f"cavity field factor = {cavity:.3f}, squared = {cavity**2:.3f}")
print(f"dipole coupling at mean spacing / kT, no cavity factor = {coupling:.4f}")
print(f"field {field/1e8:.0f} MV/cm, no cavity factor: mu E/kT = {x_f:.4f}")
print(f"  static response / linear response = {saturation:.5f}")
print(f"free rotor d_eps, quantum/classical = {q_static/d_eps:.4f}")
print(f"libration quantum / kT = {E_lib*e/kT:.2f}")
print(f"water top: I_a = {I_a:.3e}, I_c = {I_c:.3e} kg m^2")
print(f"water top: effective I = {I_eff:.3e} kg m^2")
print(f"d_eps at {T_hot:.0f} K = {d_eps*T/T_hot:.4f}")
print("all assertions hold")
```

Output:

```
T = 300 K, host k = 2.5, optical index = 1.4
N = 1.0e+27 m^-3, mu = 6.0e-30 C m
I = 1.50e-47 kg m^2, tau = 10 ps
d_eps = 0.3272
K0 = 2kT/I = 5.5226e+26 s^-2, sqrt(K0) = 2.3500e+13 rad/s
friction rate 1/tau_I = 5.5226e+15 s^-1
tau_I = 0.1811 fs, tau_I/tau = 1.811e-05
Debye plateau of Re sigma = 0.2897 S/m
sum pi N mu^2/(3I) = 2.51327e+15 S/(m s)
Rocard integral, numerical = 2.51327e+15 S/(m s)
quantum line sum 300 K = 2.51327e+15 S/(m s)
quantum line sum 380 K = 2.51327e+15 S/(m s)
Debye integral reaches sum at 5.710 eV
Rocard upper half-height = 3.635 eV
Rocard lower half-height = 0.0658 meV
rotational/electronic sum of water = 5.68e-06
10 GHz: chi' = 0.2346, chi'' = 0.1474
10 GHz: loss tangent, no cavity factor = 0.0539
10 GHz: Rocard/Debye - 1 of Re sigma = 1.03e-05
Re sigma in S/m: energy (eV), Debye, Rocard, memory
   0.0001 2.0214e-01 2.0215e-01 1.9010e-01
   0.0100 2.8971e-01 2.8971e-01 2.7529e-01
   0.0750 2.8972e-01 2.8961e-01 7.4238e+02
   2.0000 2.8972e-01 2.2240e-01 5.2671e-07
  20.0000 2.8972e-01 9.2645e-03 5.2524e-11
2 eV absorption, Debye = 0.7796 cm^-1
2 eV absorption, Rocard = 0.5985 cm^-1
2 eV absorption, memory = 1.42e-06 cm^-1
memory model: chosen libration energy = 75 meV
memory model: peak = 74.99 meV
memory model: 1/decay rate = 0.444 ps
memory model: integral/sum = 1.000000
share of sum below 0.2 eV, Rocard = 0.0350
share of sum below 0.2 eV, memory = 0.9997
closure error of Rocard spectrum, example = 9.1e-06
test rotor tau_I/tau = 0.25
  largest closure gap in correlation = 0.0477
  largest simulation error = 0.0041
sqrt(t) start: integral growth for 4x cutoff = 2.000
cavity field factor = 1.250, squared = 1.562
dipole coupling at mean spacing / kT, no cavity factor = 0.0312
field 1 MV/cm, no cavity factor: mu E/kT = 0.1449
  static response / linear response = 0.99860
free rotor d_eps, quantum/classical = 0.9705
libration quantum / kT = 2.90
water top: I_a = 1.008e-47, I_c = 2.935e-47 kg m^2
water top: effective I = 1.501e-47 kg m^2
d_eps at 380 K = 0.2583
all assertions hold
```
